# Activated polar-phonon mobility of a channel from absorption and rapid re-emission

A channel-mobility calculation that includes polar optical phonons must decide which scattering rate to put into the mobility. A cold electron waits a long time to absorb a phonon and then emits one almost at once. Using the absorption rate or the sum of both rates changes the answer by orders of magnitude: in the example below the two waits differ by a factor of $3.4\times10^4$ at 100 K.

The absorption rate is the right one, and the mobility is inversely proportional to the phonon occupation

$$N=\frac{1}{e^{\hbar\omega/kT}-1}.$$

The activation comes from the scarcity of phonons to absorb. Re-emission does not create it, but returns the electron quickly to the low energies where that scarcity controls its motion. For one parabolic subband of mass $m$ and sheet density $n$, with $kT$ and the Fermi energy $E_F$ (measured from the subband bottom) both much smaller than $\hbar\omega$, the result is

$$\mu=\frac{eF(y)}{2mN\Gamma},\qquad F(y)=1+\frac{1-e^{-y}}{y},\qquad y=\frac{\pi\hbar^2n}{mkT}. \tag{1}$$

$\Gamma$ is the scattering rate at the subband bottom with the phonon factor removed. Both derivations need it.

## The rate at the subband bottom

The phonons are bulk modes of one frequency $\omega$, in equilibrium, and screening by the electrons is neglected. Let the coupling of electron density to a mode of wavevector $Q$ in volume $V$ have matrix element $M_Q$. Static charges displace each oscillator, which lowers the energy by $|M_Q|^2|\rho_Q|^2/\hbar\omega$. For two electrons a distance $\mathbf R$ apart, the cross term in $|\rho_Q|^2$ is $2\cos(\mathbf Q\cdot\mathbf R)$. The resulting attraction must equal the lattice part of the Coulomb energy, the difference between static and high-frequency screening:

$$-\frac{2|M_Q|^2}{\hbar\omega}=\frac{e^2}{VQ^2}\left(\frac1{\varepsilon_s}-\frac1{\varepsilon_\infty}\right)\equiv-\frac{e^2}{V\varepsilon_pQ^2}.$$

The permittivities here are absolute. Hence $|M_Q|^2=e^2\hbar\omega/(2V\varepsilon_pQ^2)$.

In a channel of area $A$ and normal density $\rho(z)$, an in-plane momentum transfer $q$ can go with any normal wavevector $q_z$. Summing over $q_z$ with

$$\int_{-\infty}^{\infty}dq_z\frac{e^{iq_z(z-z')}}{q^2+q_z^2}=\frac{\pi}{q}e^{-q|z-z'|}$$

gives

$$|M_q|^2=\frac{e^2\hbar\omega}{4A\varepsilon_p}\frac{H(q)}{q},\qquad H(q)=\iint\rho(z)\rho(z')e^{-q|z-z'|}dz\,dz'.$$

Take $\rho=b^3z^2e^{-bz}/2$ for $z>0$. With separation $u=|z-z'|$,

$$\int_0^\infty\rho(z)\rho(z+u)dz=\frac{e^{-bu}}{16}(3b+3b^2u+b^3u^2).$$

Multiplying by $2e^{-qu}$ and integrating over $u$ gives

$$H=\frac18\left[\frac{3b}{b+q}+\frac{3b^2}{(b+q)^2}+\frac{2b^3}{(b+q)^3}\right]=\frac{b(8b^2+9bq+3q^2)}{8(b+q)^3}.$$

The golden rule for absorption from $\mathbf k$ to $\mathbf k'$ contains $(2\pi/\hbar)N|M_q|^2$ and an energy delta function. The sum over final states, at fixed spin, is $Am/(4\pi^2\hbar^2)\int dE'd\vartheta$, where $\vartheta$ is the angle between $\mathbf k$ and $\mathbf k'$. Therefore

$$\text{absorption rate}=NC\langle g\rangle,\qquad C=\frac{e^2\omega m}{4\varepsilon_p\hbar^2},\qquad g=\frac{H(q)}q, \tag{2}$$

where the brackets average over $\vartheta$. At $k=0$ every final state has $q=k_0=\sqrt{2m\omega/\hbar}$, so the rate is $N\Gamma$ with

$$\Gamma=\frac{e^2\omega mH(k_0)}{4\varepsilon_p\hbar^2k_0}.$$

Emission from energy $\hbar\omega$ to an empty subband bottom has the same matrix element and rate $(N+1)\Gamma$. An electron below $\hbar\omega$ cannot emit, because no state lies low enough to receive it. The ratio of the absorption wait to the emission wait is thus $(N+1)/N=e^{\hbar\omega/kT}$.

## First derivation: the response to a short push

Let a force $K$ act along $x$ for a time $dt'$. It moves all momenta by $K\,dt'$, so the equilibrium occupation $f$ changes by

$$\delta f=-K\,dt'\frac{\partial f}{\partial p_x}=-K\,dt'\,v_x\frac{df}{dE}=K\,dt'\,v_x\frac{f(1-f)}{kT}. \tag{3}$$

The mobility follows once the decay of this disturbance is known.

Consider a state of occupation $\tilde f$ near the subband bottom. It exchanges electrons with states at energy higher by $\hbar\omega$, whose occupation is $f_u$. At these low energies the momentum transfer is nearly $k_0$ in every direction, so the rates are constant and directions are randomized. The upper states then send back no net momentum, and $f_u$ may be kept at its equilibrium value:

$$\frac{d\tilde f}{dt}=-N\Gamma\tilde f(1-f_u)+(N+1)\Gamma f_u(1-\tilde f).$$

A small deviation from equilibrium decays at the rate given by the coefficient of $-\tilde f$:

$$\frac1\tau=N\Gamma(1-f_u)+(N+1)\Gamma f_u.$$

In equilibrium the two flows balance, $Nf(1-f_u)=(N+1)f_u(1-f)$. Using this to replace the second term,

$$\frac1\tau=N\Gamma(1-f_u)\left[1+\frac{f}{1-f}\right]=\frac{N\Gamma(1-f_u)}{1-f}\simeq\frac{N\Gamma}{1-f}. \tag{4}$$

The last step uses $f_u\ll1$. Absorption empties an overfilled state at rate $N\Gamma$. Emission from above fills an underfilled one, which adds $N\Gamma f/(1-f)$. The emission rate per electron is large, but few electrons are up there to emit, so this second contribution is also proportional to $N$.

A constant force is a succession of short pushes, each decaying as $e^{-(t-t')/\tau}$. Integrating over all earlier $t'$ replaces $dt'$ in (3) by $\tau$. The drift velocity is the sum of $v_x\delta f$ over states divided by the sum of $f$. The angular average of $v_x^2$ is $v^2/2=E/m$, and the density of states in two dimensions is constant, so

$$\mu=\frac{e v_d}{K}=\frac{e}{mN\Gamma}\,\frac{\int_0^\infty E f(1-f)^2dE}{kT\int_0^\infty f\,dE}. \tag{5}$$

Since $f(1-f)=-kT\,df/dE$,

$$f(1-f)^2=-kT\frac{d}{dE}\left(f-\frac{f^2}2\right).$$

Integrating by parts, with no boundary term because $E=0$ at one end and $f=0$ at the other, turns the numerator into $kT\int(f-f^2/2)dE$. The same identity gives $f^2=f+kT\,df/dE$, hence $\int f^2dE=\int f\,dE-kTf(0)$. The ratio in (5) becomes

$$\frac12\left[1+\frac{kTf(0)}{\int f\,dE}\right].$$

With two spins the density of states is $m/(\pi\hbar^2)$, so $\int f\,dE=\pi\hbar^2n/m=kTy$. Direct integration with chemical potential $\zeta$ gives $y=\ln(1+e^{\zeta/kT})$, from which $f(0)=1-e^{-y}$. The ratio is $F(y)/2$, which proves (1). Written out with $\Gamma$,

$$\mu=\frac{2\varepsilon_p\hbar^2k_0F(y)}{e\,m^2\omega N H(k_0)}.$$

For a dilute gas $y\to0$, $F\to2$ and $\mu=e/(mN\Gamma)$: the relaxation time is the wait for absorption. For a degenerate gas with $E_F\ll\hbar\omega$, $y$ is large, $F\to1$ and the mobility is half as large. The filling of holes by emission speeds up relaxation near the Fermi energy, where it matters most.

## What the speed of re-emission does

A dilute electron with constant rates $a$ below threshold and $c$ above shows the separate role of each half of the cycle. Suppose every collision randomizes the velocity. The force displaces the electron by $Kt^2/2m$ in a flight of duration $t$, and the initial velocity averages to zero. Exponentially distributed flights have $\langle t^2\rangle=2/a^2$ or $2/c^2$. Dividing the mean displacement per cycle by the mean duration gives

$$\mu=\frac em\,\frac{a^{-2}+c^{-2}}{a^{-1}+c^{-1}}.$$

If $c\gg a$, this is $e/(ma)$, and the activation of $a$ appears in the mobility. If $c\ll a$, it is $e/(mc)$: the electron spends its time above threshold, and the activation of $a$ disappears. In simulated flights, a tenfold fall of the absorption rate multiplied the mobility by 10.1 with fast re-emission and by 0.99, almost no change, with slow re-emission. The slow case is a thought experiment for phonons in equilibrium, since their rates satisfy $c/a\simeq e^{\hbar\omega/kT}$.

## Second derivation: the steady state on an energy ladder

The first derivation assumed that a round trip destroys the momentum. The steady Boltzmann equation lets this be calculated. Write the disturbed occupation as $f+f(1-f)h$, and denote quantities in the state higher by $\hbar\omega$ with a prime. The net upward flow between two states is proportional to

$$N\tilde f(1-\tilde f')-(N+1)\tilde f'(1-\tilde f).$$

To first order, the coefficient of $h$ is $f(1-f)[N(1-f')+(N+1)f']$. With the balanced equilibrium flow

$$P=Nf(1-f')=(N+1)f'(1-f),$$

this coefficient equals $(1-f)P+fP=P$. The coefficient of $h'$ is

$$-f'(1-f')[Nf+(N+1)(1-f)]=-[f'P+(1-f')P]=-P.$$

The linearized flow is therefore $P(h-h')$.

Set $h=(K/kT)\phi(E)\cos\theta$, with $\theta$ measured from the force. Averaging over the final direction turns $\cos\theta'$ into $\cos\theta\cos\vartheta$, because the part odd in $\vartheta$ cancels. Define $A_0=\langle g\rangle$ and $A_1=\langle g\cos\vartheta\rangle$. Label an energy below $\hbar\omega$ by 0 and the energy one phonon higher by 1. In the steady state the driving term (3), per unit time, equals the net outflow:

$$f_0(1-f_0)v_0=CP(A_0\phi_0-A_1\phi_1), \tag{6}$$

$$f_1(1-f_1)v_1=CP(A_0\phi_1-A_1\phi_0)+\text{coupling to level 2}.$$

The coupling to level 2 carries the flow $Nf_1(1-f_2)$. Relative to $P$ this is of order $N/(1-f_0)$, which is exponentially small when $E_F\ll\hbar\omega$. The direct driving of level 1 is negligible for a similar reason: it lasts for the short emission time, whereas $\phi_0$ grows over the long absorption time. Its relative effect on $\phi_0$ is at most of order $Ne^{2y}$, since $1-f_0\ge e^{-y}$ and the return to level 0 brings a further factor $A_1/A_0$, which vanishes in proportion to $v_0$ at the subband bottom. What remains is

$$\phi_1=r\phi_0,\qquad r=\frac{A_1}{A_0}.$$

The upper electrons carry a momentum bias inherited from below. Inserting it in (6), with $P\simeq Nf_0$,

$$\phi_0=\frac{v_0(1-f_0)}{NCA_0(1-r^2)}. \tag{7}$$

The factor $r$ appears once for absorption and once for re-emission, so $r^2$ is the fraction of momentum kept in a round trip. The energy returns to its starting value, but the direction need not.

At the subband bottom $q=k_0$ for every angle. Then $A_1=0$, $r=0$ and $CA_0=\Gamma$, so (7) becomes $\phi_0=v_0\tau$ with the $\tau$ of (4). The current carried by level 1 has the small weight $f_1$ and drops out. The drift velocity is again the average in (5), and (1) follows without assuming randomization.

### The first correction

Let $x=E/\hbar\omega=k^2/k_0^2$. Energy conservation gives $k'^2=k^2+k_0^2$, so

$$s\equiv q^2=k_0^2+2k^2-2kk'\cos\vartheta.$$

Expand $g(s)$ about $s=k_0^2$, using $\langle\cos^2\vartheta\rangle=1/2$. With $p=d\ln g/d\ln s$ and $d=s^2g''/g$ taken there, derivatives being with respect to $s$,

$$\frac{A_0}{g(k_0^2)}=1+x(2p+d),\qquad r=-p\sqrt x.$$

The effective rate is multiplied by $1+\gamma x$, where

$$\gamma=2p+d-p^2=p+\frac{dp}{d\ln s},$$

because differentiating $p=sg'/g$ gives $dp/d\ln s=p+d-p^2$. Replacing $1/(1+\gamma x)$ by $1-\gamma x$ in the average yields

$$\mu\simeq\frac{eF}{2mN\Gamma}\left[1-\gamma\frac{kT}{\hbar\omega}M(y)\right],\quad M=\frac{\int u^2f(1-f)^2du}{\int uf(1-f)^2du}, \tag{8}$$

with $u=E/kT$. For a dilute gas the integrals are $2!$ and $1!$, so $M=2$. For a degenerate gas the weight is concentrated near $E_F$, and $M$ approaches $E_F/kT+1$, which is $E_F/kT$ to leading order. The correction then becomes $-\gamma E_F/\hbar\omega$ and survives cooling at fixed density.

A layer of zero thickness has $H=1$ and $g=s^{-1/2}$, hence $p=\gamma=-1/2$. The negative sign of $\gamma$ means that the effective rate falls as the electron's energy rises, so the correction increases the mobility.

## Numbers for a model channel

Take $m=0.2$ electron masses, $\hbar\omega=90$ meV, relative permittivities 5 and 10, $b=1\ \mathrm{nm}^{-1}$ and $n=5\times10^{11}\ \mathrm{cm}^{-2}$. These are round model parameters, and only the lowest subband is kept. This $b$ is about twice what the electrons' own charge would give at this density, so an additional confining field is implied. In a triangular well of this depth the second subband lies 90 to 100 meV higher, close to $\hbar\omega$, so an absorbed phonon can lift a thermal electron into it. A rough estimate that adds this channel to the absorption rate lowers the 100 K mobility by about a third. The parameters therefore illustrate the one-subband model and do not predict the mobility of a particular device. They give $k_0=0.687\ \mathrm{nm}^{-1}$, $H(k_0)=0.406$ and $\Gamma=9.59\times10^{13}\ \mathrm{s}^{-1}$.

At 100 K, $kT=8.617$ meV and $N=2.912\times10^{-5}$. The waits are

$$\frac1{N\Gamma}=358\ \mathrm{ps},\qquad\frac1{(N+1)\Gamma}=10.4\ \mathrm{fs}.$$

The density gives $\pi\hbar^2n/m=5.985$ meV, so $y=5.985/8.617=0.694$ and $F/2=0.8605$. With $e/m=8.794\times10^{11}\ \mathrm{C/kg}$, equation (1) gives

$$\mu=8.794\times10^{11}\times0.8605\times3.581\times10^{-10}=271\ \mathrm{m^2/(V\,s)},$$

or $2.71\times10^6\ \mathrm{cm^2/(V\,s)}$. For the correction, $\gamma=-0.897$ and $M=2.54$, so the bracket in (8) is $1+0.897\times(8.617/90)\times2.54=1.22$. The corrected mobility is $3.30\times10^6\ \mathrm{cm^2/(V\,s)}$.

The linearized Boltzmann equation was also solved numerically on a ladder of seven energies, keeping the in-scattering and Pauli factors dropped above. It gives $3.29\times10^6\ \mathrm{cm^2/(V\,s)}$ at 100 K. Mobilities in the table are in $\mathrm{cm^2/(V\,s)}$.

| $T$ (K) | Eq. (1) | Eq. (8) | Ladder |
|---|---|---|---|
| 50 | $8.33\times10^{10}$ | $9.44\times10^{10}$ | $9.44\times10^{10}$ |
| 100 | $2.71\times10^6$ | $3.30\times10^6$ | $3.29\times10^6$ |
| 200 | $1.56\times10^4$ | $2.17\times10^4$ | $2.04\times10^4$ |
| 300 | $2.73\times10^3$ | $4.27\times10^3$ | $3.47\times10^3$ |

Between 50 and 300 K the mobility changes by more than seven orders of magnitude, while the ratio of the ladder result to (1) stays between 1.13 and 1.31. Equation (8) agrees with the ladder within 0.3% up to 100 K, but exceeds it by 23% at 300 K. The order of the expansion is not the main cause: averaging (7) with its full energy dependence over all energies still overshoots by 22%. The excess comes from the tail of electrons above $\hbar\omega$, which such an average credits with the long absorption wait although they emit almost at once. Cutting the average in (8) off at $\hbar\omega$ leaves it 5% below the ladder. A separate test at fixed $y$, extrapolated to $kT/\hbar\omega\to0$, recovers (1) for $y=0.01$, 1 and 5, and also the slope predicted by (8).

The apparent activation energy is the derivative of $\ln\mu$ with respect to $1/kT$. From $1/N$ it is $\hbar\omega(N+1)$, which is 90.0 meV at 100 K. At fixed density $y$ is proportional to $1/T$, so $F$ adds

$$kT\,\frac{yF'(y)}{F}=\frac{kT}{F}\left[e^{-y}-\frac{1-e^{-y}}y\right]=-1.1\ \mathrm{meV}.$$

The sum is the 88.9 meV found from (1). The ladder gives 87.8 meV; the further difference comes from the energy-dependent corrections that (1) omits. A fitted activation energy slightly below the phonon energy therefore does not by itself indicate a softer phonon.

## What each derivation assumes

The push argument assumes constant rates and complete loss of direction. In return it shows where each factor comes from: the wait for absorption gives $1/N$, and the filling of holes by emission gives the density factor. It cannot say how accurate the assumption is.

The ladder argument assumes neither. It shows that the retained momentum fraction is $p^2E/\hbar\omega$ to first order, about 6% at $E=kT$ and 100 K. It also shows that the rate varies with energy at the same order. Randomization is thus a consequence of low energy, and rapid re-emission alone would not supply it: a quick return in the original direction would leave the current intact.

Both derivations rest on the golden rule and on linear response. The coupling constant here,

$$\alpha=\frac{e^2}{4\pi\varepsilon_p\hbar}\sqrt{\frac{m}{2\hbar\omega}}=0.55,$$

is not very small, and higher-order coupling is left out. With this form factor the second-order mass shift alone is about 10%, which changes the mobility by a similar amount, and the emission width $\hbar\Gamma=63$ meV is comparable with $\hbar\omega$. The 0.3% agreement found above is between two treatments of the same Boltzmann equation and is not the accuracy of the model. The field must be weak enough for the drift velocity to stay well below the thermal velocity, a demanding condition when the wait is hundreds of picoseconds. This is necessary but not sufficient. Phonons of a single frequency exchange energy only in steps of $\hbar\omega$, so they cannot remove the small amounts of energy that the field supplies between steps. Another process, such as collisions among electrons or with acoustic phonons, must keep the distribution thermal. It is assumed here to do so without appreciably changing the momentum relaxation. For electron collisions this is a real restriction in a degenerate gas. If they are frequent during the absorption wait, they share momentum between energies that relax at different rates, and the mobility falls below (1). In a dilute gas the low-energy rates are nearly equal, so sharing among them matters little. Collisions also pass drift momentum to electrons above $\hbar\omega$, however, and these lose it on emission with a weight larger by about $\hbar\omega/kT$. The collision rate must therefore be small compared with $\Gamma\,kT/\hbar\omega$, a stricter condition than being small compared with $\Gamma$. In a simple momentum-conserving relaxation model of a dilute gas at 100 K, a rate of $0.01\,\Gamma$ lowers the mobility by 11% and a rate of $0.1\,\Gamma$ halves it. Phonons driven out of equilibrium break the balance used in both arguments.

Equation (1) also needs higher subbands to be out of reach after absorption, and it fails as a quantitative formula when $E_F$ becomes comparable with $\hbar\omega$. A dense channel then calls for the full inelastic equation, with screening by the electrons included. Finally, the very large cold mobilities in the table are phonon-limited values. In a real channel other scattering sets the mobility long before the 50 K and 100 K values are reached, and at those temperatures polar phonons of 90 meV may be dropped. This does not hold throughout $kT\ll\hbar\omega$. Near 200 K for this channel, or at 77 to 100 K for a 36 meV phonon as in GaAs, the polar mobility is comparable with typical acoustic-phonon limits and must be kept. The numerical output lists the remaining temperatures and checks.

## Table of computed values

```
effective mass = 0.2 electron masses
phonon energy = 90.0 meV
relative permittivities = 5.0 and 10.0
eps_p/eps_0 = 10.000
b = 1.00 nm^-1; mean depth 3/b = 3.00 nm
sheet density = 5.00e+11 cm^-2
pi hbar^2 n/m = 5.985 meV
phonon angular frequency = 1.3673e+14 s^-1
k0 = 0.6873 nm^-1
Froehlich coupling constant = 0.5499
form factor H(k0) = 0.4060
Gamma = 9.5896e+13 s^-1
Gamma from 3D coupling = 9.5896e+13 s^-1
kT at 100 K = 8.6173 meV
absorption wait at 100 K = 358.09 ps
re-emission wait at 100 K = 10.428 fs
ratio of waits at 100 K = 3.4340e+04
p = -0.8220; gamma = -0.8966
memory p^2 kT/phonon energy, 100 K = 0.0647
moment ratio M(y) at 100 K = 2.5416
flights: mobility gain when absorption rate falls tenfold
  fast re-emission: 10.075
  slow re-emission: 0.991
cold limit: y, F/2, ladder/formula, slope, predicted slope
  0.0100  0.9975  1.0000  1.8000  1.8000
  1.0000  0.8161  1.0000  2.5023  2.5024
  5.0000  0.5993  1.0001  5.7161  5.7163
T (K), N, y, F/2
  50  8.4801e-10  1.3890  0.7702
  75  8.9591e-07  0.9260  0.8261
  100  2.9121e-05  0.6945  0.8605
  150  9.4742e-04  0.4630  0.9002
  200  5.4256e-03  0.3472  0.9224
  300  3.1742e-02  0.2315  0.9463
T (K), mobility in cm^2/(V s): leading, corrected, ladder
  50  8.3293e+10  9.4433e+10  9.4358e+10
  75  8.4555e+07  9.9418e+07  9.9279e+07
  100  2.7096e+06  3.3009e+06  3.2915e+06
  150  8.7136e+04  1.1358e+05  1.1154e+05
  200  1.5591e+04  2.1657e+04  2.0364e+04
  300  2.7340e+03  4.2664e+03  3.4683e+03
T (K), ladder/leading, ladder/corrected
  50  1.1328  0.9992
  75  1.1741  0.9986
  100  1.2148  0.9972
  150  1.2800  0.9820
  200  1.3061  0.9403
  300  1.2686  0.8129
activation energy at 100 K, ladder = 87.78 meV
activation energy at 100 K, leading = 88.89 meV
```
